# How a thin spacer weakens remote-charge scattering in an inversion layer

## Problem

Electrons in a silicon inversion layer have density \(n=10^{13}\ \mathrm{cm^{-2}}\) and total degeneracy \(g=4\): two spin states times two equivalent valleys. Static charges in the gate stack scatter them. A spacer of thickness \(d=1\) nm is inserted between the charges and the channel, while the charges themselves and the electron density are held fixed.

(a) By what factor does the spacer change the squared potential in the channel, at in-plane wavevector \(q\) equal to the Fermi wavevector \(k_F\)? Take one permittivity throughout.

(b) Which permittivities leave that factor unchanged, and what happens for SiO\(_2\) between silicon and HfO\(_2\)?

(c) How does the factor compare with the change in the scattering rate?

## First estimate by scaling

A potential that varies along the plane with wavevector \(q\) fades over a distance of about \(1/q\) away from its source. The density supplies one length, \(n^{-1/2}\), so \(k_F\sim n^{1/2}\). With \(n=0.1\ \mathrm{nm^{-2}}\) this gives \(k_F\sim0.32\ \mathrm{nm^{-1}}\). The amplitude falls as \(e^{-k_Fd}\) and its square as

\[
e^{-2n^{1/2}d}\approx e^{-0.63}\approx0.53 .
\]

The spacer should therefore matter, but the numerical constant in \(k_F\) sits in an exponent and has to be found.

## Exact solution of the model

**Fermi wavevector.** In a large area \(\mathcal A\), each plane-wave state occupies \((2\pi)^2/\mathcal A\) in the \(k\)-plane and holds \(g\) electrons. Filling a disc of radius \(k_F\) at zero temperature gives

\[
n=\frac{g\,\pi k_F^2}{(2\pi)^2}=\frac{g k_F^2}{4\pi},
\qquad
k_F=\sqrt{\frac{4\pi n}{g}} .
\]

For \(g=4\), \(k_F=\sqrt{\pi\times0.1}\ \mathrm{nm^{-1}}=0.5605\ \mathrm{nm^{-1}}\).

**Decay of the potential.** Let \(z\) be the depth into the channel, and let \(\phi_q(z)\) multiply \(e^{i\mathbf q\cdot\mathbf r}\). A sheet charge \(\sigma_q\) at \(z=-D\) in a medium of relative permittivity \(\varepsilon\) obeys

\[
-\phi_q''+q^2\phi_q=\frac{\sigma_q}{\varepsilon_0\varepsilon}\,\delta(z+D).
\]

Away from the sheet \(\phi_q''=q^2\phi_q\), and the solution that vanishes on both sides is \(Ce^{-q|z+D|}\). Integrating across the sheet, the slope changes by \(-2qC=-\sigma_q/(\varepsilon_0\varepsilon)\). Hence

\[
\phi_q(z)=\frac{\sigma_q}{2\varepsilon_0\varepsilon q}\,e^{-q(z+D)},\qquad z>-D .
\]

The spacer replaces \(D\) by \(D+d\) and multiplies the amplitude by \(e^{-qd}\). Every source plane acquires the same factor, so it also multiplies the sum over any fixed distribution of charges. It is independent of \(z\), so averaging over a fixed electron wavefunction leaves it unchanged. The squared factor at \(q=k_F\) is

\[
R=e^{-2k_Fd}=\exp\!\left[-2d\sqrt{\frac{4\pi n}{g}}\right]
=e^{-1.121}=0.326\approx0.33 .
\]

This answers (a). Direct Fourier integration of the Coulomb potential of a point charge, at distances of 1 and 2 nm, also gives 0.3260.

Elastic scattering through angle \(\theta\) on the Fermi circle transfers \(q=2k_F\sin(\theta/2)\). Thus \(q=k_F\) means \(\theta=60^\circ\). Backscattering has \(q=2k_F\) and the squared factor \(R^2=0.106\).

**Three permittivities.** Let the channel (\(z>0\)), spacer (\(-d<z<0\)) and high-k layer (\(z<-d\)) have permittivities \(\varepsilon_s,\varepsilon_o,\varepsilon_h\). Take the high-k layer as thick, with the charge on its boundary with the spacer. In the channel \(\phi_q=Ae^{-qz}\). Continuity of \(\phi_q\) and \(\varepsilon\phi_q'\) at \(z=0\) fixes the spacer solution:

\[
\phi_q=A\left[\cosh qz-\frac{\varepsilon_s}{\varepsilon_o}\sinh qz\right].
\]

At the charge plane this gives

\[
\phi_q(-d)=A\left[\cosh qd+\frac{\varepsilon_s}{\varepsilon_o}\sinh qd\right],
\]
\[
\phi_q'(-d^+)=-qA\left[\sinh qd+\frac{\varepsilon_s}{\varepsilon_o}\cosh qd\right].
\]

In the high-k layer the potential decays towards negative \(z\), so \(\phi_q'(-d^-)=q\phi_q(-d)\). Gauss's law, \(\varepsilon_h\phi_q'(-d^-)-\varepsilon_o\phi_q'(-d^+)=\sigma_q/\varepsilon_0\), becomes

\[
qA\left[(\varepsilon_s+\varepsilon_h)\cosh qd+
\left(\varepsilon_o+\frac{\varepsilon_h\varepsilon_s}{\varepsilon_o}\right)\sinh qd\right]
=\frac{\sigma_q}{\varepsilon_0}.
\]

Dividing \(A(d)\) by \(A(0)\) gives

\[
\frac{A(d)}{A(0)}=\frac{1}{\cosh qd+t\sinh qd},\qquad
t=\frac{\varepsilon_o+\varepsilon_h\varepsilon_s/\varepsilon_o}{\varepsilon_s+\varepsilon_h}.
\]

Subtracting 1 from \(t\) and factorizing the numerator,

\[
t-1=\frac{\varepsilon_o^2-\varepsilon_o(\varepsilon_s+\varepsilon_h)+\varepsilon_h\varepsilon_s}{\varepsilon_o(\varepsilon_s+\varepsilon_h)}
=\frac{(\varepsilon_o-\varepsilon_s)(\varepsilon_o-\varepsilon_h)}{\varepsilon_o(\varepsilon_s+\varepsilon_h)} .
\]

The ratio is \(e^{-qd}\) when \(t=1\), that is, when the spacer matches either neighbour. A spacer permittivity below both neighbours, or above both, makes \(t>1\) and strengthens the suppression; one between them makes \(t<1\) and weakens it.

For rough values \(\varepsilon_h=20\), \(\varepsilon_o=3.9\), \(\varepsilon_s=11.7\), one finds \(t=(3.9+60)/31.7=2.016\). At \(q=k_F\) the squared factor is

\[
\left[\frac{1}{1.161+2.016\times0.590}\right]^2=0.181 .
\]

A finite-difference solution of Poisson's equation gives the same 0.181. With \(\varepsilon_o=15\), between the neighbours, the factor is 0.334, slightly above \(R\). The result is sensitive to \(\varepsilon_o\): an interlayer with \(\varepsilon_o=5\) or 7, as nitrided or oxygen-poor layers can have, gives 0.22 or 0.27. This answers (b) for a thick high-k layer and an unscreened potential.

Two limits show what the mismatch does. For \(qd\ll1\), the squared factor is \(1-2tqd\) to first order, so the initial suppression is \(t\) times as strong as in a uniform medium. For \(qd\gg1\), it tends to \([2/(1+t)]^2e^{-2qd}\): the exponential law returns with a changed prefactor.

**Screening.** Treat the electrons as a sheet at depth \(z_0\), responding linearly to the total potential. A potential \(\phi_q\) raises their density by \(e\Pi\phi_q\), which is a charge \(-e^2\Pi\phi_q\). Let \(G\) be the potential a sheet charge produces at its own position, per unit of charge divided by \(\varepsilon_0\). Then

\[
\phi_q=\phi_q^{\rm ext}-SG\phi_q
\quad\Rightarrow\quad
\phi_q=\frac{\phi_q^{\rm ext}}{1+SG},\qquad S=\frac{e^2\Pi}{\varepsilon_0}.
\]

For independent electrons, first-order perturbation theory gives \(\Pi=g\int\frac{d^2k}{(2\pi)^2}\,(f_{\mathbf k}-f_{\mathbf k+\mathbf q})/(E_{\mathbf k+\mathbf q}-E_{\mathbf k})\). Relabelling \(\mathbf k\to-\mathbf k-\mathbf q\) in the second term makes it equal to the first. With \(E_{\mathbf k+\mathbf q}-E_{\mathbf k}=\hbar^2q(q+2k_x)/2m\), integrating over \(k_y\) at zero temperature leaves

\[
\Pi=\frac{gm}{\pi^2\hbar^2q}\,
\mathrm P\!\!\int_{-k_F}^{k_F}\frac{\sqrt{k_F^2-x^2}}{x+q/2}\,dx .
\]

Put \(c=-q/2\) and write \(k_F^2-x^2=(k_F^2-c^2)-(x-c)(x+c)\). The integral becomes

\[
(k_F^2-c^2)\,\mathrm P\!\!\int_{-k_F}^{k_F}\frac{dx}{(x-c)\sqrt{k_F^2-x^2}}
-\int_{-k_F}^{k_F}\frac{x+c}{\sqrt{k_F^2-x^2}}\,dx .
\]

With \(x=k_F\cos\vartheta\) and \(c=k_F\cos\alpha\), the first integrand is proportional to \(1/(\cos\vartheta-\cos\alpha)\). Its antiderivative, \(\ln|\sin\frac{\alpha+\vartheta}{2}/\sin\frac{\alpha-\vartheta}{2}|/\sin\alpha\), vanishes at \(\vartheta=0\) and \(\pi\), and the divergences on the two sides of \(\alpha\) cancel. The second integral is \(\pi c\), so the whole is \(-\pi c=\pi q/2\). Therefore, for \(q<2k_F\),

\[
\Pi=\frac{gm}{2\pi\hbar^2},
\]

the density of states. For \(m=0.19\,m_e\), \(S=28.72\ \mathrm{nm^{-1}}\).

To find \(G\), first put no charge at the spacer boundary. The spacer solution matching the decaying high-k solution is proportional to \(\varepsilon_o\cosh q(z+d)+\varepsilon_h\sinh q(z+d)\). The channel therefore sees an effective permittivity

\[
\varepsilon_{\rm in}=\frac{\varepsilon_o\phi_q'(0^-)}{q\phi_q(0)}
=\varepsilon_o\frac{\varepsilon_h+\varepsilon_o\tanh qd}{\varepsilon_o+\varepsilon_h\tanh qd}.
\]

Between interface and sheet, the potential is a direct part \(e^{-q(z_0-z)}\) plus an image part \(r e^{-q(z_0+z)}\), both divided by \(2\varepsilon_sq\). Matching displacement at \(z=0\) requires \(\varepsilon_s(1-r)=\varepsilon_{\rm in}(1+r)\), so

\[
G=\frac{1+r e^{-2qz_0}}{2\varepsilon_sq},\qquad
r=\frac{\varepsilon_s-\varepsilon_{\rm in}}{\varepsilon_s+\varepsilon_{\rm in}} .
\]

In a uniform medium \(r=0\) with or without the spacer. The denominator \(1+SG\) then cancels from the comparison, and \(R\) remains 0.326. In the SiO\(_2\)/HfO\(_2\) stack, the spacer lowers \(\varepsilon_{\rm in}\) from 20 to about 6.1 and raises \(G\). The electrons screen more strongly, and for \(z_0=1.27\) nm the squared factor falls from 0.181 to 0.150. Spreading the electrons over the lowest-subband wavefunction of a triangular well instead of a sheet gives 0.140. With screening, a spacer matching the thick high-k layer still gives \(R\), because \(\varepsilon_{\rm in}=\varepsilon_h\) for any \(d\); one matching only the channel changes \(G\) and gives 0.307.

**Scattering rate.** Suppose the charges are placed at random in their plane, without correlation, so that the mean of \(|\sigma_q|^2\) does not depend on \(q\). For elastic scattering in the Born approximation, the momentum-relaxation rate is then proportional to

\[
\int_0^\pi(1-\cos\theta)\,|\phi_q|^2\,d\theta,\qquad q=2k_F\sin(\theta/2).
\]

The weight \(1-\cos\theta\) measures the loss of forward momentum. With the electrons still treated as a sheet at \(z_0\), screening included and the charge at the high-k boundary, the ratio of rates with and without the spacer is 0.27 in a uniform medium and 0.14 in the mismatched stack. The uniform value lies below \(R\) because much of the weighted scattering, 70 per cent of it without the spacer, has \(q>k_F\). It equals \(e^{-2qd}\) at \(q=0.65\ \mathrm{nm^{-1}}\), an angle of about \(71^\circ\). These numbers depend on the sheet idealization: with the finite-thickness lowest-subband wavefunction the ratios become 0.24 and 0.11, and the equivalent wavevector and angle 0.71 nm\(^{-1}\) and about \(79^\circ\). This answers (c): \(R\) describes one Fourier component and is not the rate ratio.

## Comparison of the estimate and the solution

Scaling gave 0.53; the solution for the uniform medium gives 0.33. The estimate has the correct dependence on \(n^{1/2}d\), but omits \(\sqrt{4\pi/g}=\sqrt\pi=1.77\). Multiplying its exponent by \(\sqrt\pi\) restores 1.121. The estimate is too large by about 60 per cent relative to the solution.

The formula also shows what scaling with density alone cannot: at the same density, a degeneracy of two would raise \(k_F\) by \(\sqrt2\) and lower \(R\) to about 0.20. Thickness matters too. Since \(dR/R=-2k_F\,dd\), a spacer thicker by 0.1 nm lowers \(R\) by about 11 per cent.

The example resembles a silicon (100) transistor in strong inversion with a thin SiO\(_2\) interlayer under HfO\(_2\). For \(\varepsilon_o=3.9\), dielectric mismatch is the largest correction found here, taking 0.33 to 0.18 before screening. A metal gate 2 nm beyond the charge plane, at that same distance in both cases, changes 0.18 to 0.17 at \(q=k_F\); it acts more strongly at small \(q\) and lowers the rate ratio of the sheet model from 0.14 to 0.10. Filling only the lowest subband of the two valleys is an idealization. In a triangular well with the mean inversion field, the gap to the next subband is 101 meV, above the Fermi energy of 63 meV, and at 300 K about 78 per cent of the electrons remain in the lowest subband. In a real inversion layer the field weakens with depth, which brings the higher subbands closer, by an amount that depends on the depletion charge. In a self-consistent Hartree well with hard wall and depletion charge \(5\times10^{11}\ \mathrm{cm^{-2}}\), the low-temperature gap is about 58 meV, so higher subbands hold some electrons even near zero temperature, and the lowest subband holds 66 per cent at 300 K; for \(2\times10^{12}\ \mathrm{cm^{-2}}\) the gap is 84 meV and the share about 75 per cent. Within the triangular-well model, averaging \(e^{-2kd}\) over the energies of the lowest subband at 300 K, with weight \(-\partial f/\partial E\), gives 0.39 in the uniform medium; the self-consistent wells give 0.41 and 0.39. This is not the change in mobility, for which faster electrons count more. The SiO\(_2\) field, without depletion charge, is 4.6 MV/cm, and 5.6 MV/cm with a depletion charge of \(2\times10^{12}\ \mathrm{cm^{-2}}\), below a rough breakdown scale of 10 MV/cm. For a parabolic oxide band with mass between 0.5 and 0.3 \(m_e\), the estimated tunnelling attenuation through the interlayer lies between about \(10^{-5}\) and \(10^{-4}\), several times larger with a two-band dispersion, and the density tail in the oxide is 0.08 to 0.10 nm long, short compared with the spacer. Remote phonons lie outside this static calculation. The program lists the material values used.

## Numbers as computed

```
density n = 1.0e+13 cm^-2; degeneracy g = 4
spacer thickness d = 1.0 nm
Fermi wavevector kF = 0.5605 nm^-1
kF from filling box states = 0.5604 nm^-1
exponent 2 kF d = 1.1210 (no unit)
amplitude factor exp(-kF d) = 0.5709
squared factor R at q = kF = 0.3260
R from direct Coulomb integration = 0.3260
scattering angle for q = kF: 60.0 degrees
squared factor at q = 2 kF = 0.1062
permittivities HfO2, SiO2, Si (rough) = 20.0 3.9 11.7
mismatch parameter t = 2.016
real stack, unscreened squared factor = 0.1809
same from finite differences = 0.1809
spacer permittivity 15: factor = 0.3337
gate distance from charge plane = 2.0 nm
real stack with gate, unscreened factor = 0.1698
mean field in silicon = 0.773 MV/cm
electron sheet depth = 1.27 nm
screening strength S = 28.72 nm^-1
uniform medium, screened factor = 0.3260
real stack, screened factor = 0.1496
uniform medium, rate ratio = 0.2722
real stack, rate ratio = 0.1372
Fermi energy at 0 K = 63.0 meV
gap to next subband = 101.4 meV
temperature = 300 K; kT = 25.85 meV
lowest-pair share of electrons at 300 K = 0.777
thermal mean of exp(-2 k d), lowest pair = 0.3877
SiO2 field = 4.64 MV/cm
voltage across SiO2 = 0.464 V
SiO2 barrier (rough) = 3.1 eV; mass = 0.5 m_e
tunnelling attenuation through SiO2 = 6.5e-06
density tail length in SiO2 = 0.080 nm
```
